# Rejection-Free Monte Carlo for Field-Driven Vacancies on a Ring

An oxide film between two electrodes contains oxygen vacancies that carry positive charge. Under a voltage they drift by thermally activated hops: a vacancy rattles in its site for a very long time, then jumps to a neighbouring site. In a dense row, such as part of a conducting filament, a vacancy can also find the next site already taken. How large is the steady flow when hops are rare, biased by the field and sometimes blocked?

Following every lattice vibration is hopeless when the wait for a hop lasts many microseconds. Kinetic Monte Carlo follows the hops alone, and its rejection-free form makes one hop at every step, however long the wait. A ring of sites suits the method because its steady current has a closed expression, against which an implementation can be judged.

## The hop rates

The algebra uses atomic units, so the elementary charge is 1. A vacancy of charge \(z\) sits in a uniform field \(F>0\) pointing along the ring, and sites are \(a\) apart. One forward hop gains the work \(zFa\). The saddle is assumed to lie halfway between sites, so half of this work has been gained there. The barrier \(E_m\) falls by \(zFa/2\) for a forward hop and rises by the same amount for a backward hop:

\[
p=\nu e^{-(E_m-zFa/2)/k_BT},\qquad q=\nu e^{-(E_m+zFa/2)/k_BT}.
\]

Here \(\nu\) is the attempt frequency. A hop occurs only if the target site is empty, and beyond this exclusion the vacancies do not interact. Each hop forgets the earlier ones. Dividing the rates gives \(p/q=e^{zFa/k_BT}\).

On a ring, a vacancy gains \(zFa\) at every forward hop and returns to its starting site with net work \(LzFa\) done on it. The field is therefore a steady drive, not the slope of a potential with one value per site, and a steady current is possible.

The numerical example uses rough typical values for doubly charged vacancies in HfO2: \(a=0.3\) nm, \(E_m=0.7\) eV, \(\nu=10^{13}\) Hz, \(T=400\) K and a field of 1 MV/cm, which is 0.1 V/nm. The work per hop is \(2\times0.1\times0.3=0.06\) eV, and \(k_BT=0.03447\) eV. Hence

\[
p=10^{13}e^{-0.67/0.03447}\ \text{s}^{-1}\approx36172\ \text{s}^{-1},\qquad q\approx6344.6\ \text{s}^{-1}.
\]

These digits serve the comparison of methods; the material parameters do not justify them.

## Four sites and two vacancies by hand

Number the sites 1 to 4, with site 4 next to site 1, and write 1 for a vacancy and 0 for an empty site. There are six configurations. Four have the vacancies side by side: 1100, 0110, 0011 and 1001. Two have them apart: 1010 and 0101.

From 1100, the vacancy on site 2 can hop forward, giving 1010 at rate \(p\). The vacancy on site 1 can hop backward to site 4, giving 0101 at rate \(q\). The total escape rate is \(p+q\). From 1010 both vacancies can move both ways, so the escape rate is \(2(p+q)\).

Take three random numbers as given and follow two hops. The wait before a hop is \(-\ln u/R\), where \(R\) is the escape rate and \(u\) is uniform between 0 and 1; this rule is derived below.

1. Start in 1100, where \(R=p+q=42517\) s⁻¹. With \(u=0.30\) the wait is \(1.204/42517\) s = 28.3 µs. To choose the hop, a second number 0.60 marks the point \(0.60R=25510\) s⁻¹ on a line of length \(R\), whose first part, of length \(p\), belongs to the forward hop. The point lies there, so the new configuration is 1010.
2. Now \(R=2(p+q)=85033\) s⁻¹. With \(u=0.50\) the wait is 8.2 µs. The number 0.90 marks 76530 s⁻¹. Forward hops fill the line up to \(2p=72344\) s⁻¹, so the hop is backward. The excess of 4186 s⁻¹ is less than \(q\), which selects the first backward hop on the list. If that is the hop from site 1 to site 4, the result is 0011.

After 36.5 µs there has been one hop each way. No random number was spent on an attempt that failed.

The steady state can also be found by hand. Suppose all six configurations have probability 1/6. Configuration 1100 is left at rate \(p+q\). It is entered from 0101 at rate \(p\) and from 1010 at rate \(q\), so gain equals loss. Configuration 1010 is left at rate \(2(p+q)\). It is entered from 1100 and 0011 at rate \(p\) each, and from 0110 and 1001 at rate \(q\) each, so it balances too. The others follow by rotation.

Across the bond from site 2 to site 3, a forward hop needs site 2 occupied and site 3 empty, which holds in 1100 and 0101. A backward hop needs the reverse, which holds in 1010 and 0011. The net hop rate is

\[
J=\frac26p-\frac26q=\frac{p-q}{3}.
\]

Treating the two sites as independent, each occupied with probability 1/2, would give \((p-q)/4\). The difference is not small on so short a ring.

## The steady current for any ring

Let there be \(L\ge3\) sites and \(N\) vacancies, with \(1\le N\le L-1\). Let \(P(C)\) be the probability of configuration \(C\), and \(w(C\to C')\) the rate of the hop that turns \(C\) into \(C'\). Probability is conserved:

\[
\frac{dP(C)}{dt}=\sum_{C'}\left[w(C'\to C)P(C')-w(C\to C')P(C)\right].
\]

Walk once around the ring in the field direction and let \(K(C)\) be the number of times an occupied site is followed by an empty one. Since the walk ends where it began, an empty site is followed by an occupied one equally often. So \(C\) allows \(K\) forward and \(K\) backward hops, and its escape rate is

\[
R(C)=(p+q)K(C).
\]

Now count the ways into \(C\). A forward hop into \(C\) leaves an empty site followed by an occupied one; there are \(K\) such pairs, each with one predecessor, at rate \(p\). A backward hop leaves an occupied site followed by an empty one; there are again \(K\), at rate \(q\). If every configuration has the same probability \(P\), the gain is \((p+q)KP\) and so is the loss. The uniform distribution is stationary.

It is the only stationary one. Any configuration can be changed into the block on sites 1 to \(N\) by moving the first vacancy back to site 1, the next to site 2, and so on. With \(p,q>0\) each of these hops can be reversed, so every configuration can be reached from every other. A finite Markov process with this property has one steady state and relaxes to it.

With uniform weights, probabilities are ratios of counts. If one given site is occupied and the next is empty, the other \(N-1\) vacancies are spread over \(L-2\) sites:

\[
P_{10}=\frac{\binom{L-2}{N-1}}{\binom{L}{N}}
=\frac{(L-2)!}{(N-1)!\,(L-N-1)!}\,\frac{N!\,(L-N)!}{L!}
=\frac{N(L-N)}{L(L-1)}.
\]

The reverse pair has the same probability, so

\[
\boxed{J=(p-q)\frac{N(L-N)}{L(L-1)}}
\]

is the net number of vacancies crossing any bond per unit time. The electric current is \(zJ\).

With \(c=N/L\), the independent-site estimate is \((p-q)c(1-c)=(p-q)N(L-N)/L^2\). It is smaller than \(J\) by the factor \((L-1)/L\). The reason is the fixed number of vacancies: once a site is known to be occupied, the \(L-N\) empty sites are spread over the \(L-1\) others, not over all \(L\). The difference vanishes as \(L\to\infty\) at fixed \(c\).

For one vacancy \(J=(p-q)/L\), the free drift of a single particle. Exchanging \(N\) and \(L-N\) leaves \(J\) unchanged, because a forward hop of a vacancy is a backward hop of an empty site.

All \(L\) bonds together carry \(LJ\) net hops per unit time, shared by \(N\) vacancies, so the drift velocity is

\[
v=\frac{aLJ}{N}=a(p-q)\frac{L-N}{L-1}.
\]

The field enters through \(p-q=2\Gamma\sinh(zFa/2k_BT)\), with \(\Gamma=\nu e^{-E_m/k_BT}\). For \(zFa\ll2k_BT\) this becomes \(\Gamma zFa/k_BT\), and the drift is linear in the field. In the example the argument of the sinh is \(0.03/0.03447=0.87\), where the sinh is 0.98. The linear law is then about 12% too low.

## The algorithm

Let a configuration have possible hops with rates \(w_i\) and sum \(R\). The probability \(S(t)\) that nothing has happened by time \(t\) obeys \(dS/dt=-RS\), so \(S=e^{-Rt}\). Setting \(S\) equal to a uniform number \(u\) and solving gives

\[
t=-\frac{\ln u}{R},
\]

with mean \(1/R\). When the hop comes, it is hop \(i\) with probability \(w_i/R\), independently of the wait. This justifies the two draws made above.

To avoid searching the ring at every step, keep two lists of bonds. Bond \(b\) joins sites \(b\) and \(b+1\), with indices taken around the ring. It belongs to the forward list if \(n_b-n_{b+1}=1\), to the backward list if the difference is \(-1\), and to neither if it is 0, where \(n\) is 1 or 0. For each listed bond, also store its position in the list. One step is then:

1. Compute \(R=pK_++qK_-\) from the list lengths \(K_+\) and \(K_-\).
2. Draw \(u\) and advance the clock by \(-\ln u/R\).
3. Draw a second uniform number \(u'\) and set \(x=u'R\). If \(x<pK_+\), take entry \(\lfloor x/p\rfloor\) of the forward list, counting from zero. Otherwise take entry \(\lfloor(x-pK_+)/q\rfloor\) of the backward list.
4. Exchange the occupations at the two ends of the chosen bond \(b\).
5. Reclassify bonds \(b-1\), \(b\) and \(b+1\). No other bond touches a changed site.

To delete a bond from a list, move the last entry into its place and correct that entry's stored position. A new bond is appended at the end. The work per hop then does not grow with \(L\). On a ring \(K_+=K_-=K\), but in a row with closed ends the two numbers can differ by one. Keeping both lists lets the same step serve such a row, provided the bond between sites \(L\) and 1 is never put on a list.

## Measuring the current

Let a run last a time \(t_{\rm run}\) and contain \(n_+\) forward and \(n_-\) backward hops. Counting over all bonds gives

\[
\hat J=\frac{n_+-n_-}{L\,t_{\rm run}}.
\]

Alternatively, replace each wait by its mean \(1/R_m\) and each hop direction by its mean \((p-q)/(p+q)\). For \(M\) hops,

\[
\hat J'=\frac{p-q}{p+q}\,\frac{M}{L\sum_{m=1}^{M}1/R_m}.
\]

Averages must be weighted by time. In the four-site example each hop leads from a side-by-side configuration (\(K=1\)) to a separated one (\(K=2\)) or back. The average of \(K\) over hops is therefore 3/2. But the first kind lasts twice as long on average, so the average over time is \((2\times1+1\times2)/3=4/3\), and \((p-q)(4/3)/4\) is the correct current. In general a configuration is left \(P(C)R(C)\) times per unit time, in proportion to \(K\), so the average over hops is \(\langle K^2\rangle/\langle K\rangle\), where angle brackets are time averages.

For the error, discard an initial part of the run and cut the rest into \(B\) blocks, long enough to be nearly independent. Block \(b\) has net hop count \(n_b\) and duration \(t_b\). With \(r=\sum n_b/\sum t_b\) and true ratio \(r_0\),

\[
r-r_0=\frac{\sum_b(n_b-r_0t_b)}{\sum_bt_b}.
\]

The numerator is a sum of \(B\) nearly independent terms of mean zero. If \(s\) is the standard deviation of \(n_b-rt_b\) and \(\bar t\) the mean duration, the numerator has spread \(s\sqrt B\) and the denominator is \(B\bar t\). The standard error of \(\hat J=r/L\) is therefore \(s/(L\bar t\sqrt B)\).

## Twenty sites and four vacancies

For \(L=20\) and \(N=4\) the pair probability is \(4\times16/(20\times19)=0.16842\), and

\[
J=(36172-6344.6)\times0.16842\ \text{s}^{-1}\approx5024\ \text{s}^{-1}.
\]

Solving the master equation of this ring directly, with its 4845 configurations grouped into 245 classes by rotation, gives the same value. A simulation of 400,000 hops in 40 blocks, after 10,000 discarded hops, covers 2.79 s. Counted hops give \(5022\pm13\) s⁻¹, and conditional means give \(5027\pm5\) s⁻¹. The independent-site estimate, 4772 s⁻¹, lies 18.5 standard errors from the counted value, so the run resolves the finite-ring factor.

The time average of \(K\) is 3.368 and the average over hops is 3.500; the simulation gives 3.502 for the latter. Using it by mistake would raise the current by 3.9%.

A correct steady current does not prove that the clock is right during relaxation. A separate test starts 10,000 histories from three adjacent vacancies on six sites and stops each at time \(3/(p+q)\). The counts of the 20 configurations are compared with the matrix exponential of the master equation. The result is \(\chi^2=27.1\) for 19 degrees of freedom, and a larger value would occur by chance with probability 0.10. The test finds no fault.

The drift velocity is \(0.3\times5024\times20/4\approx7500\) nm/s, or 75,000 angstrom/s. A vacancy covers the ring length of 6 nm in about 0.8 ms. The row carries 1.6 fA.

## What the numbers mean for an oxide film

The filling of the example is an assumed value, meant for a dense filament in HfO2. The charge and field are assumptions too: in a conducting filament electrons can neutralise vacancies and weaken the field, whereas here every vacancy keeps its charge of +2 and feels the full 1 MV/cm. One site in five vacant is far above what a good gate dielectric should contain. The field is about a fifth of a rough breakdown field of 5 MV/cm. The ring itself is also an idealization, since a film has two ends. If the electrodes block vacancies, no hop crosses the ends; in a steady state every bond carries the same current, which must then be zero. Vacancies then pile up at one end from the start and are depleted at the other. The ring can describe drift in the interior only until these changes reach it. In a closed row of 20 sites with the rates and filling of the example, started from the uniform distribution and without repulsion, the current at the middle has fallen to less than half after half a transit time.

As long as the ring applies, the barrier and the temperature bring the largest numerical uncertainty among the effects sized here. With all else fixed, a barrier lower by 0.1 eV multiplies \(J\) by 18, and heating by 50 K multiplies it by 8.3. Exclusion, by comparison, reduces the drift velocity by the factor \(16/19=0.84\). The absolute current can thus be wrong by more than a factor of ten.

Two corrections to the rates are smaller. For a sinusoidal barrier, \(U(s)=\tfrac12E_m[1-\cos(2\pi s/a)]-zFs\), the stationary points obey \(\sin(2\pi s/a)=\gamma\) with \(\gamma=zFa/(\pi E_m)\). The difference between maximum and minimum is

\[
E_m\sqrt{1-\gamma^2}-zF\left(\frac a2-\frac a\pi\arcsin\gamma\right)
\approx E_m-\frac{zFa}{2}+\frac{(zFa)^2}{2\pi^2E_m}.
\]

The last term collects \(-E_m\gamma^2/2\) from the root and \(+E_m\gamma^2\) from the shift of the stationary points. It is 0.26 meV and lowers \(J\) by 0.8%. Tunnelling of the ion, estimated by the leading Wigner factor \(1+(h\nu/k_BT)^2/24\) with the barrier frequency set equal to \(\nu\), raises \(J\) by 6%.

Coulomb repulsion needs more care. With a rough relative permittivity of 22, two vacancies repel with 0.87 eV at one spacing and 0.17 eV at the mean spacing, about 25 and 5 times \(k_BT\). To size the effect, each hop rate was multiplied by \(e^{-\Delta E/2k_BT}\), where \(\Delta E\) is the change in repulsion energy, with distances taken the shorter way around the ring. The master equation then gives 0.999 times the current without repulsion. If carriers also screen the repulsion over an assumed 0.3 nm, the factor is 1.06.

The first factor does not mean that repulsion is weak. It changes both the configurations and the single hop rates. Repulsion keeps vacancies apart, which can raise \(K\) from its mean of 3.37 to at most 4, a gain of up to 19%. It also holds them near even spacing. A hop out of the evenly spaced row changes two neighbour distances from 5 sites to 4 and 6, and the distance to the opposite vacancy from 10 to 9:

\[
\Delta E=0.8727\left(\frac14+\frac16+\frac19-\frac25-\frac1{10}\right)\text{eV}=0.024\ \text{eV},
\]

which multiplies that hop rate by 0.70, while the hop back is sped up by the inverse factor. The shares of these effects in the total current were not computed separately, so the factor 0.999 is a computed result without an explanation here. Nor are its digits robust: counting the repulsion both ways around the ring gives 1.01, and a relative permittivity of 16 or 30 instead of 22 gives 0.94 or 1.04. The rule for the rates matters more. The factor \(e^{-\Delta E/2k_BT}\) takes the repulsion at the saddle as the mean of its values before and after the hop. Computing it with the vacancy halfway between the two sites gives 1.16 instead of 0.999. The near-equality is a result for this rate rule, ring, filling and temperature, and gives no licence to neglect repulsion elsewhere. The uniform distribution of configurations is lost in any case.

Electron capture, which changes the vacancy charge and with it the drive and the barrier, is outside the model and has not been sized. The numerical output below also lists simulated and exact currents without repulsion for 1, 10 and 16 vacancies on the same ring.

## Calculated quantities

```
sites L, vacancies N, charge: 20, 4, +2 e
site spacing: 0.3 nm; ring length: 6.0 nm
barrier: 0.7 eV; attempt frequency: 1e+13 Hz
temperature: 400 K; kT: 0.03447 eV
field: 1.0 MV/cm; work per hop: 0.0600 eV
rate along field p: 36172 1/s
rate against field q: 6344.6 1/s; ratio p/q: 5.7012
probability that a hop goes along the field: 0.8508
total rate R at K = 3: 1.2755e+05 1/s
mean waiting time at K = 3: 7.8401 us
configurations: 4845; after joining rotations: 245
pair probability N(L-N)/(L(L-1)): 0.16842
exact ring current J: 5023.55 1/s
J from master equation: 5023.55 1/s
product estimate (p-q)c(1-c): 4772.37 1/s
simulated hops: 400000; blocks: 40
simulated time: 2.7943 s
J from counted hops: 5022.41 +- 13.48 1/s
J from conditional means: 5026.82 +- 5.35 1/s
product estimate off by: 18.5 standard errors
mean K over time, exact: 3.3684
mean K over events, exact: 3.5000
mean K over events, simulated: 3.5019
N = 1: J simulated 1491.4 +- 6.4 1/s, exact 1491.4 1/s
N = 10: J simulated 7842.9 +- 42.1 1/s, exact 7849.3 1/s
N = 16: J simulated 5032.4 +- 22.7 1/s, exact 5023.5 1/s
short histories: 10000; chi-square: 27.12 for 19 degrees of freedom; chance of a larger value: 0.102
drift velocity: 7535.3 nm/s = 75353 angstrom/s
ion current per row: 1.6097 fA
transit time of ring length: 0.7963 ms
relative permittivity (rough): 22
repulsion at one spacing: 0.8727 eV
repulsion at mean spacing: 0.1745 eV
J with repulsion / J: 0.9987
J with repulsion screened over 0.3 nm / J: 1.0613
closed ends, 8 sites, 3 vacancies: |J|/(p+q) below 1e-10: True
factor in J for barrier lower by 0.1 eV: 18.195
factor in J for 50 K of heating: 8.275
second-order barrier change: 0.2606 meV; factor in J: 0.99247
Wigner tunnelling factor of the ion: 1.0600
field / rough breakdown field of 5 MV/cm: 0.20
```
